# Binding of an Electron by a Thin Cubic Lamella in Hexagonal SiC: a program that tests the result

```python
# Result under test: a thin cubic lamella in hexagonal SiC binds an electron by
#   E0 = m (V d)^2 / (2 hbar^2)   when beta = m V d^2 / hbar^2 is small
# and the host band edge is the same on both sides.
# V: conduction-edge offset, d: lamella thickness, m: host mass along the c axis.
# Internal units have hbar = 1: energy in eV, length in nm, and mass in
# 1/(eV nm^2). The tests use m = d = 1, so that V equals beta.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import eigsh


def leading_binding(width, depth, mass):
    return mass * (depth * width)**2 / 2


def matched_binding(width, depth, mass_host, mass_well):
    """Even ground state from continuity of psi and psi'/mass."""
    k_top = min(np.sqrt(2 * mass_well * depth), np.pi / width)

    def mismatch(k):
        binding = max(depth - k**2 / (2 * mass_well), 0.0)
        kappa = np.sqrt(2 * mass_host * binding)
        return (k / mass_well * np.sin(k * width / 2)
                - kappa / mass_host * np.cos(k * width / 2))

    k = brentq(mismatch, 0.0, k_top, xtol=1e-15, rtol=1e-14)
    return depth - k**2 / (2 * mass_well)


def make_grid(width, reach, n_well):
    """Nodes at cell centres, so both interfaces lie between nodes."""
    h = width / n_well
    n_side = int(np.ceil(reach / h))
    z = (np.arange(-n_side, n_well + n_side) + 0.5) * h
    return z, h, (z > 0) & (z < width)


def grid_binding(width, depth, mass_host, mass_well, rise=0.0,
                 shape=None, n_well=40):
    """Minus the lowest eigenvalue of the finite-difference Hamiltonian.
    rise: potential step from left host to right host, linear in the well."""
    reach = 20 / (mass_host * depth * width) + 5 * width
    z, h, inside = make_grid(width, reach, n_well)
    profile = np.ones_like(z) if shape is None else shape(z / width)
    potential = rise * np.clip(z / width, 0, 1) - depth * profile * inside
    mass = np.where(inside, mass_well, mass_host)
    inv_mid = 2 / (mass[1:] + mass[:-1])
    inv_all = np.concatenate(([1 / mass[0]], inv_mid, [1 / mass[-1]]))
    diagonal = (inv_all[1:] + inv_all[:-1]) / (2 * h**2) + potential
    lowest = eigh_tridiagonal(diagonal, -inv_mid / (2 * h**2),
                              eigvals_only=True, select='i',
                              select_range=(0, 0))[0]
    return -lowest


def two_band_binding(width, depth, mass, gap, coupling):
    """Second host band at +gap; the well mixes the bands by coupling*depth.
    Returns the binding energy and the probability outside the well."""
    z, h, inside = make_grid(width, 12.0, 40)
    n = len(z)
    kinetic = diags([np.full(n - 1, -1.0), np.full(n, 2.0),
                     np.full(n - 1, -1.0)], [-1, 0, 1]) / (2 * mass * h**2)
    well = diags([depth * inside.astype(float)], [0])
    shift = diags([np.full(n, gap)], [0])
    ham = bmat([[kinetic - well, -coupling * well],
                [-coupling * well, kinetic - well + shift]], format='csc')
    value, vector = eigsh(ham, k=1, sigma=-depth * (1 + coupling) - 0.01,
                          which='LM', v0=np.ones(2 * n))
    weight = vector[:, 0]**2
    outside = weight[np.concatenate((~inside, ~inside))].sum() / weight.sum()
    return -value[0], outside


# ---- Tests in reduced units ----
# Matching equation against diagonalization, with equal and unequal masses.
for beta in (0.05, 0.3, 1.0, 4.0):
    for well_mass in (1.0, 0.4):
        a = matched_binding(1.0, beta, 1.0, well_mass)
        b = grid_binding(1.0, beta, 1.0, well_mass)
        assert abs(a / b - 1) < 2e-3   # second-order grid error

# Bounds, for a square well and for a triangular well of the same area.
for beta in (0.02, 0.1, 0.3):
    e0 = leading_binding(1.0, beta, 1.0)
    square = grid_binding(1.0, beta, 1.0, 1.0) / e0
    triangle = grid_binding(1.0, beta, 1.0, 1.0,
                            shape=lambda s: 2 * (1 - s)) / e0
    assert 1 - beta < square < 1
    assert 1 - 2 * beta < triangle < 1

# Leading law and first correction; the remainder is of order beta.
small = 1e-3
e0_small = leading_binding(1.0, small, 1.0)
slope_equal = (1 - matched_binding(1.0, small, 1.0, 1.0) / e0_small) / small
slope_light = (1 - matched_binding(1.0, small, 1.0, 0.4) / e0_small) / small
assert abs(slope_equal - 2 / 3) < 5e-3
assert abs(slope_light - (1 - 0.4 / 3)) < 5e-3

# The host mass, not the well mass, sets the leading term.
ratio_host = (grid_binding(1.0, 0.02, 1.0, 0.4)
              / leading_binding(1.0, 0.02, 1.0))
assert abs(ratio_host - 1) < 0.03

# Polarization step equal to E0: the law must be approached linearly in beta.
deviation = []
for beta in (0.04, 0.02):
    e0 = leading_binding(1.0, beta, 1.0)
    found = grid_binding(1.0, beta, 1.0, 1.0, rise=e0, n_well=20) / e0
    deviation.append(abs(found - (1 - 1 / 4)**2))
assert deviation[1] < 0.02
assert 0.4 < deviation[1] / deviation[0] < 0.6

# Loss of the bound state between steps of 3 E0 and 5 E0.
e0 = leading_binding(1.0, 0.04, 1.0)
assert grid_binding(1.0, 0.04, 1.0, 1.0, rise=3 * e0, n_well=20) > 0
assert grid_binding(1.0, 0.04, 1.0, 1.0, rise=5 * e0, n_well=20) < 0

# ---- Worked example: rough typical values for 3C in n-type 4H-SiC ----
# The well is an equivalent one, as thick as one bilayer. A single cubic bilayer
# is no inclusion in 4H-SiC, whose perfect stacking already alternates
# hexagonal and cubic bilayers.
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
offset = 0.9              # eV
host_mass_rel = 0.33      # free-electron masses, along c
bilayer = 0.25            # nm
cubic_long, cubic_trans = 0.68, 0.25   # X-valley masses, free-electron masses
polarization = 1.0        # uC/cm2
permittivity_rel = 10.0
second_band = 0.12        # eV above the host edge
band_coupling = 0.3       # assumed fraction of the offset
donors = 1e16             # cm^-3
blocking_field = 2.0      # MV/cm

mass = host_mass_rel / hbar2_over_m0
e0 = leading_binding(bilayer, offset, mass)
beta = mass * offset * bilayer**2
kappa0 = mass * offset * bilayer
exact = matched_binding(bilayer, offset, mass, mass)
assert e0 * (1 - beta) < exact < e0

print("INPUTS (rough typical values)")
print(f"hbar^2/m0 = {hbar2_over_m0:.5f} eV nm^2")
print(f"band offset V = {offset:.2f} eV")
print(f"host mass along c = {host_mass_rel:.2f} m0")
print(f"one bilayer d = {bilayer:.2f} nm")
print("ONE BILAYER")
print(f"beta = {beta:.4f}")
print(f"area V d = {offset * bilayer:.4f} eV nm")
print(f"leading kappa = {kappa0:.4f} 1/nm")
print(f"leading decay length 1/kappa = {1 / kappa0:.3f} nm")
print(f"leading binding E0 = {e0:.4f} eV = {e0 * 1e3:.1f} meV")
print(f"lower bound E0(1-beta) = {e0 * (1 - beta):.4f} eV")
print(f"first-corrected E0(1-2beta/3) = {e0 * (1 - 2 * beta / 3):.4f} eV")
print(f"square-well binding = {exact:.4f} eV = {exact * 1e3:.1f} meV")
print(f"excess of E0 over square well = {100 * (e0 / exact - 1):.1f} %")

print("THICKNESS SERIES: d (nm), beta, E0 (eV), square well (eV)")
for width in (0.25, 0.50, 1.00):
    print(f"{width:.2f}  {mass * offset * width**2:.3f}  "
          f"{leading_binding(width, offset, mass):.3f}  "
          f"{matched_binding(width, offset, mass, mass):.3f}")
width_ten = brentq(lambda w: leading_binding(w, offset, mass)
                   / matched_binding(w, offset, mass, mass) - 1.1, 0.03, 0.5)
print(f"thickness where E0 is 10 % too large = {width_ten:.3f} nm")

print("NEGLECTED EFFECTS, ONE BILAYER")
# Mass along [111] for a valley whose long axis is [100].
inverse_tensor = np.diag([1 / cubic_long, 1 / cubic_trans, 1 / cubic_trans])
axis = np.ones(3) / np.sqrt(3)
cubic_mass_rel = 1 / (axis @ inverse_tensor @ axis)
with_cubic = matched_binding(bilayer, offset, mass,
                             cubic_mass_rel / hbar2_over_m0)
print(f"cubic X-valley masses = {cubic_long:.2f}, {cubic_trans:.2f} m0")
print(f"cubic mass along [111] = {cubic_mass_rel:.3f} m0")
print(f"binding with cubic mass in well = {with_cubic:.4f} eV")

permittivity = permittivity_rel * const.epsilon_0
field_si = polarization * 1e-2 / permittivity      # V/m
field = field_si * 1e-9                            # V/nm
step = field * bilayer
step_law = e0 * (1 - step / (4 * e0))**2
step_full = grid_binding(bilayer, offset, mass, mass, rise=step)
critical_width = field / (2 * mass * offset**2)
assert step < 4 * e0 and step_full < exact
print(f"polarization = {polarization:.1f} uC/cm2")
print(f"relative permittivity = {permittivity_rel:.1f}")
print(f"field in lamella = {field_si * 1e-8:.2f} MV/cm")
print(f"potential step Delta = {step:.4f} eV")
print(f"Delta/(4 E0) = {step / (4 * e0):.4f}")
print(f"leading binding with step = {step_law:.4f} eV")
print(f"numerical binding with step = {step_full:.4f} eV")
print(f"critical thickness for binding = {critical_width:.4f} nm")

single, outside = two_band_binding(bilayer, offset, mass, second_band, 0.0)
mixed, _ = two_band_binding(bilayer, offset, mass, second_band, band_coupling)
assert abs(single / exact - 1) < 2e-3 and mixed > single
print(f"probability outside the well = {100 * outside:.1f} %")
print(f"second band above host edge = {second_band:.2f} eV")
print(f"assumed band coupling / V = {band_coupling:.2f}")
print(f"binding with second band = {mixed:.4f} eV")

for trial_offset in (0.8, 1.0):
    value = matched_binding(bilayer, trial_offset, mass, mass)
    print(f"square-well binding for V = {trial_offset:.1f} eV: {value:.4f} eV")
for temperature in (300, 500):
    thermal = const.k * temperature / const.e
    print(f"kT at {temperature} K = {thermal:.4f} eV")

# Largest host field if the filled well bends the bands by its own binding.
charge = const.e * donors * 1e6
depletion = np.sqrt(2 * permittivity * exact / charge)
edge_field = charge * depletion / permittivity
bending = quad(lambda x: charge * (depletion - x) / permittivity,
               0, depletion)[0]
assert abs(bending / exact - 1) < 1e-8
kappa = np.sqrt(2 * mass * exact)
print(f"donor density = {donors:.1e} cm^-3")
print(f"field beside charged well = {edge_field * 1e-8:.4f} MV/cm")
print(f"its drop over 1/kappa = {edge_field * 1e-9 / kappa * 1e3:.2f} meV")

# Tunnelling exponent through the triangular barrier of a blocking field.
slope = blocking_field * 0.1                       # V/nm
exponent = quad(lambda x: 2 * np.sqrt(2 * mass * max(exact - slope * x, 0)),
                0, exact / slope)[0]
print(f"blocking field = {blocking_field:.1f} MV/cm")
print(f"its drop over 1/kappa = {slope / kappa:.3f} eV")
print(f"tunnelling exponent in blocking field = {exponent:.2f}")
print("success")
```

Output:

```
INPUTS (rough typical values)
hbar^2/m0 = 0.07620 eV nm^2
band offset V = 0.90 eV
host mass along c = 0.33 m0
one bilayer d = 0.25 nm
ONE BILAYER
beta = 0.2436
area V d = 0.2250 eV nm
leading kappa = 0.9744 1/nm
leading decay length 1/kappa = 1.026 nm
leading binding E0 = 0.1096 eV = 109.6 meV
lower bound E0(1-beta) = 0.0829 eV
first-corrected E0(1-2beta/3) = 0.0918 eV
square-well binding = 0.0946 eV = 94.6 meV
excess of E0 over square well = 15.9 %
THICKNESS SERIES: d (nm), beta, E0 (eV), square well (eV)
0.25  0.244  0.110  0.095
0.50  0.974  0.438  0.273
1.00  3.898  1.754  0.539
thickness where E0 is 10 % too large = 0.198 nm
NEGLECTED EFFECTS, ONE BILAYER
cubic X-valley masses = 0.68, 0.25 m0
cubic mass along [111] = 0.317 m0
binding with cubic mass in well = 0.0944 eV
polarization = 1.0 uC/cm2
relative permittivity = 10.0
field in lamella = 1.13 MV/cm
potential step Delta = 0.0282 eV
Delta/(4 E0) = 0.0644
leading binding with step = 0.0960 eV
numerical binding with step = 0.0810 eV
critical thickness for binding = 0.0161 nm
probability outside the well = 80.4 %
second band above host edge = 0.12 eV
assumed band coupling / V = 0.30
binding with second band = 0.1199 eV
square-well binding for V = 0.8 eV: 0.0759 eV
square-well binding for V = 1.0 eV: 0.1151 eV
kT at 300 K = 0.0259 eV
kT at 500 K = 0.0431 eV
donor density = 1.0e+16 cm^-3
field beside charged well = 0.0185 MV/cm
its drop over 1/kappa = 2.04 meV
blocking field = 2.0 MV/cm
its drop over 1/kappa = 0.221 eV
tunnelling exponent in blocking field = 0.57
success
```
